Thermal film stress when the stiffness depends on temperature

**Question**

I am estimating the stress in a GaN layer on a thick silicon wafer after cooling from growth at 1300 K to 300 K. GaN contracts more than silicon, so the layer ends in tension, and I want to know how thick it can be before it cracks.

The biaxial modulus M of the film rises as it cools, from 456 to 480 GPa with my rough inputs. I therefore split the cooling into small steps, multiplied each increment of mismatch strain by the modulus at that temperature, and added up the results. This gives 0.936 GPa. A colleague multiplies the whole strain by the 300 K modulus and gets 0.960 GPa. I object that most of the strain was produced while the film was softer. My sum also returns to zero if I heat the wafer back up, so it looks consistent. Who is right, and does it matter for cracking?

**Answer**

Your colleague is right, provided the film is thermoelastic: its stress depends on its present strain and temperature alone. That excludes plastic flow, irreversible phase changes and the formation of new bonds during cooling. Strain produced while the film was soft does not stay soft. The same stretched bonds carry it at 300 K, and by then they are stiffer.

**The stress from the free energy**

Let E be the in-plane strain of the film, equal in both directions and measured from a fixed reference length. Let E_free(T) be the value it would have if the film were detached. The elastic strain is

e = E − E_free(T),

with tension positive. The top surface is free, so the normal stress vanishes. For a hexagonal film with its c axis along the normal,

0 = 2 C13 e + C33 e_z, hence e_z = −2 C13 e / C33.

The in-plane stress is then

σ = (C11 + C12) e + C13 e_z = M e, with M = C11 + C12 − 2 C13²/C33.

At fixed temperature the work per volume is 2σ dE, because two directions are stretched. Integrating from e = 0 gives the free energy at small strain:

F = F₀(T) + M(T) e².

Half its derivative with respect to E returns

σ = M(T) e. (1)

No earlier temperature appears here. The elastic equations contain no physical constants, so they hold in atomic units or any other consistent set.

A thick substrate forces the film to follow its own expansion, dE = α_s dT, while dE_free = α_f dT. Therefore

de = (α_s − α_f) dT. (2)

On cooling, dT is negative. With α_f > α_s, e grows positive, which is tension.

**The term your sum leaves out**

Differentiate (1) by the product rule:

dσ = M de + e (dM/dT) dT. (3)

Your sum keeps the first term. The second is the change of stress in a film whose elastic strain is held constant while its stiffness changes. Integrating (3) from growth (g) to the final state (f) gives

M_f e_f = M_g e_g + ∫M de + ∫e dM. (4)

If the film is unstressed at growth, e_g = 0 and your error is the last integral. On cooling, e and dM are both positive for your film, so your sum is too low.

The fault is clearest on a path where strain and temperature vary separately. Stretch a film by e when cold. Heat it while its grips follow its free expansion, so that e stays fixed. Release it when hot, then let it cool freely. Your rule adds M_cold e, then nothing, then −M_hot e, then nothing. It leaves

(M_cold − M_hot) e

in a film that is back in its initial, unstrained state. For e = 0.002 and your moduli, this false stress is 0.048 GPa.

Your heating test cannot reveal this. On one substrate, de is a function of T times dT, so M de is as well. Its integral cancels on the way back whether or not the rule is right.

**Two cases in which increments do work**

First, the rule can be repaired by using the expansion coefficient of the film under load. From (1), a film at constant stress has E = E_free(T) + σ/M(T), so

α(σ,T) = α_f + σ d(1/M)/dT. (5)

If the film softens on heating, it expands more under tension, and less under compression, than when it is unstressed. Now write the total strain change as loaded expansion plus elastic response:

α_s dT = α(σ,T) dT + dσ/M.

Solve for dσ and insert (5):

dσ = M (α_s − α_f) dT − M σ [d(1/M)/dT] dT.

Since d(1/M)/dT = −(dM/dT)/M² and σ = M e, the last term equals +e (dM/dT) dT. This is (3) again. The incremental method fails because it combines a changing modulus with the expansion coefficient of an unstressed film.

Second, stiffness may come from new links that form unstressed, as in an idealized curing polymer. Suppose the links act in parallel, each keeps a constant stiffness, and a link born at strain e carries only the later strain e_f − e. Starting from e = 0 with modulus M_g,

σ = M_g e_f + ∫(e_f − e) dM
= M_g e_f + (M_f − M_g) e_f − ∫e dM
= M_f e_f − ∫e dM
= ∫M de.

The last step is integration by parts. Here your sum is correct. Adding up 4000 such links, with the same M(T) as your film, gives 0.936 GPa. A record of M against T therefore does not settle which law applies; one must know where the stiffness comes from. Your film cools without changing its structure; its existing bonds stiffen, and (1) applies.

**A test that does not assume the stress law**

Take a long classical chain whose bonds have the potential

V(x) = a x²/2 − g x³/3 + b x⁴/4,

with a = 5 eV/Å², g = 2 eV/Å³ and b = 100 eV/Å⁴. Every bond carries the same mean force f. Its extension x is distributed as exp[−(V − f x)/(k_B T)]. Differentiating the mean extension with respect to f gives

d⟨x⟩/df = (⟨x²⟩ − ⟨x⟩²)/(k_B T),

and the stiffness k is the inverse of this at f = 0. The asymmetry g produces thermal expansion. The quartic term makes this chain stiffer when hot, the opposite of your film: k is 8.3665 eV/Å² at 1300 K and 6.1405 eV/Å² at 300 K.

Clamp the chain force-free at 1300 K and cool it to 300 K at fixed length. The elastic extension per bond becomes 1.4444×10⁻³ Å. The true force is the one for which the full distribution has the clamped mean length. The results, in 10⁻³ eV/Å, are:

- true force: 8.867
- final stiffness times elastic extension: 8.869
- sum of stiffness times extension increments: 10.311
- missing term, ∫(extension) dk: −1.442

The final-stiffness law is 0.023 % above the true force, while the incremental sum is 16 % above it. Adding the missing term to the sum gives back the final-stiffness value, as (4) requires for any data; this checks only the arithmetic. The repaired rule, with the expansion of the loaded chain, also gives 8.869.

The small remainder is nonlinear elasticity. Reversing the sign of g only mirrors the chain, so the relative deviation is even in g. It vanishes with g, because the thermal extension does, and should therefore start as g². Halving g reduces it from 0.0234 % to 0.0058 %, a factor of four.

In a separate case the elastic extension is held at 2×10⁻⁴ Å at both temperatures. The hot force is 1.3625 times the cold one, equal to the stiffness ratio to the digits shown. Your rule predicts no change at all.

**Your film in numbers**

I use rough typical GaN constants: C11, C12, C13 and C33 are 390, 145, 105 and 400 GPa at 300 K. All are taken to soften by b_T = 5×10⁻⁵ per kelvin. Then

M(300 K) = 390 + 145 − 2 × 105²/400 = 479.9 GPa.

As rough mean expansion coefficients I take 5.6×10⁻⁶ K⁻¹ for the film and 3.6×10⁻⁶ K⁻¹ for silicon. With Δα = α_f − α_s and ΔT = 1000 K,

e_f = Δα ΔT = 2.0×10⁻⁶ × 1000 = 2.0×10⁻³,

σ = 479.9 GPa × 2.0×10⁻³ = 0.960 GPa, or 5.99×10⁻³ eV/Å³.

For constant Δα, your sum averages the modulus over the cooling range:

∫M de = M(300 K) Δα ΔT (1 − b_T ΔT/2) = 0.960 × 0.975 = 0.936 GPa.

It is 2.5 % below the thermoelastic value. Using the hot modulus throughout gives 0.912 GPa, which is 5 % low.

Your result also depends on how the mismatch is distributed. Let Δα fall linearly from 1.5 times its mean at 300 K to 0.5 times its mean at 1300 K. The total strain is unchanged and (1) still gives 0.960 GPa, but your sum moves to 0.940 GPa.

Equation (1) applies at any working temperature. For constant Δα, the strain at 450 K is 1.7×10⁻³ and the modulus is 0.75 % below its 300 K value, so the stress is 0.810 GPa. With the linear variation of Δα just described, the strain at 450 K is only 1.57×10⁻³ and the stress 0.749 GPa: at intermediate temperatures the distribution of the mismatch does matter.

**What this does to the cracking estimate**

Consider an isolated crack that cuts through the film and runs along it, without entering the substrate. In linear elasticity the energy released per crack area is quadratic in σ. For a thick substrate the one available length is the film thickness h. Hence

G = Z σ² h / E_p,

where Z is a number of order one set by the geometry and the elastic constants. The modulus E_p describes stretching across the crack with no strain along it and a free top surface:

E_p = C11 − C13²/C33 = 362.4 GPa.

The crack can run when G reaches the toughness Γ, so

h_c = Γ E_p / (Z σ²).

With the rough inputs Γ = 4 J/m² and Z = 2,

h_c = 4 × 362.4×10⁹ / [2 × (0.9597×10⁹)²] m = 787 nm.

Your stress gives 828 nm. With Γ, Z and E_p held fixed, the limit is 5.2 % too generous, since h_c varies as 1/σ². That ratio does not depend on Z, but the thickness itself does: Z = 2.5 gives 630 nm. The value Z ≈ 2 belongs to an isotropic film on an elastically identical substrate. Silicon is more compliant than GaN and restrains the crack opening less. For the constants above, with C44 near 105 GPa, plane-strain elasticity gives Z near 2.8 on a (111) wafer, which lowers the limit from 787 nm to about 560 nm. Thicknesses quoted below for Z = 2 scale down in the same way.

**Growth stress can hide the error**

Suppose the film is grown with an elastic strain e_g = −1.0×10⁻³. Its compressive stress is −0.456 GPa at 1300 K, but that strain contributes −0.480 GPa at 300 K. The correct total is

0.960 − 0.480 = 0.480 GPa.

If you add the unchanged growth stress to your incremental sum, you find

0.936 − 0.456 = 0.480 GPa.

The agreement is a cancellation. The elastic strain now runs linearly from −1.0×10⁻³ to +1.0×10⁻³ while M rises linearly, so ∫e dM in (4) vanishes. Agreement for one such process would not validate the incremental rule. Mixing the methods, with the correct thermal part and an unchanged growth stress, gives 0.960 − 0.456 = 0.504 GPa, which is 5 % too high.

**How far to trust the numbers**

The inputs are rough values in the normal range for GaN on silicon, and a cracking limit near a micrometre is the right order for a layer without stress management. Real device stacks break the assumption e_g = 0: buffer layers are used to build in compression during growth. In this model the strain above halves the final stress. With Γ, Z and E_p fixed, that raises h_c fourfold, to about 3 µm for Z = 2 or about 2.2 µm for Z = 2.8. This matters far more than the 2.5 % correction. Hot silicon may also flow plastically, in which case (2) no longer gives the elastic strain; I have not estimated that effect.

Several other omissions are each smaller than the correction or comparable with it, and not negligible beside it:

- **Wafer bending.** A film force σh per width compresses a substrate of thickness h_s by σh/(M_s h_s). Its moment σh h_s/2 adds a surface strain three times as large. The film stress falls by the fraction 4Mh/(M_s h_s), about 0.9 % for h = 787 nm, h_s = 700 µm and M_s = 230 GPa, the value for a (111) wafer. A (100) wafer is more compliant, with M_s near 180 GPa, and the loss is then 1.2 %.
- **Nonlinear elasticity.** Assume M falls with volume as the bulk modulus does, with pressure slope 4. The volume strain is (2 − 2C13/C33)e = 1.475e. Averaged over the stretching, the stress falls by ½ × 4 × 1.475 × 0.002, or 0.6 %.
- **Strain measure.** Taking the ratio of the contracted lengths, instead of the difference of the contractions, raises the strain by 0.6 % if the mean expansion coefficients refer to the lengths at 1300 K. If they refer to the lengths at 300 K, as tabulated means usually do, the ratio of lengths gives a strain 0.4 % lower instead.
- **Type of modulus.** Equation (1) needs the isothermal modulus, whereas sound waves measure the adiabatic one. For a heat capacity of 3×10⁶ J/(m³ K) at both temperatures, the adiabatic value is higher by 0.3 % at 300 K and 1.25 % at 1300 K. The heat capacity of GaN is larger when hot, which brings the second figure nearer 1 %. GaN is also piezoelectric, and the estimate assumes that mobile charge screens the field caused by the strain. In an insulating layer where that field is not screened, M is higher by roughly 1 to 2.5 %, depending on the piezoelectric constants used, which is comparable with your summation error.

The largest uncertainty in the thermal part is probably Δα. Silicon's expansion coefficient rises with temperature, and its mean between 300 and 1300 K is nearer 3.9×10⁻⁶ K⁻¹ than the 3.6×10⁻⁶ K⁻¹ used here. With the film value unchanged, that alone lowers the stress to about 0.8 GPa and raises h_c to about 1.1 µm for Z = 2, or about 0.8 µm for Z = 2.8. Use measured expansion data for both materials before relying on the absolute thickness. An error of 5×10⁻⁸ K⁻¹ in Δα is as large as your summation error, and a 10 % error shifts the stress by 0.096 GPa, four times as much. A stress measurement on one cooled wafer would therefore hardly decide between your two results. The reason to use M_f e_f is that it follows from the free energy and leaves no stress in an unstrained film. The remaining values are in the numerical output below.

Values computed for the example and the checks

```
CHAIN (a=5 eV/A^2, g=2 eV/A^3, b=100 eV/A^4)
stiffness at 1300 K: 8.3665 eV/A^2
stiffness at 300 K: 6.1405 eV/A^2
elastic extension at 300 K: 1.4444e-03 A
true force: 8.86740e-03 eV/A
final stiffness x extension: 8.86947e-03 eV/A
naive sum: 1.03112e-02 eV/A
missing term: -1.44171e-03 eV/A
repaired increments: 8.86863e-03 eV/A
deviation of final-stiffness law: 0.0234 %
same with g halved: 0.0058 %
error of naive sum: 16.28 %
held extension: 2.0e-04 A
force ratio hot/cold, held extension: 1.3625
stiffness ratio hot/cold: 1.3625
Maxwell, d(expansion)/d(force): -3.9236e-05 A^2/(eV K)
Maxwell, d(compliance)/dT: -3.9236e-05 A^2/(eV K)
FILM: GaN on Si, 1300 K to 300 K
C11, C12, C13, C33: 390 145 105 400 GPa
softening: 5.0e-05 1/K
expansion film, substrate: 5.6e-06 3.6e-06 1/K
M at 300 K: 479.9 GPa
M at 1300 K: 455.9 GPa
plane-strain modulus: 362.4 GPa
elastic strain: 2.000e-03
true stress: 0.9597 GPa = 5.990e-03 eV/A^3
naive stress: 0.9358 GPa
naive stress error: -2.50 %
stress using hot modulus: 0.9118 GPa
naive stress, skewed mismatch: 0.9398 GPa
stress, links born unstressed: 0.9358 GPa
false stress after loop: 0.0480 GPa
toughness: 4.0 J/m^2, Z: 2.0
crack thickness, true: 787 nm
crack thickness, naive: 828 nm
thickness error: 5.19 %
crack thickness, Z = 2.5: 630 nm
stress at 450 K: 0.8097 GPa
growth strain: -1.0e-03
its stress at 1300 K: -0.4559 GPa
its stress at 300 K: -0.4799 GPa
NEGLECTED EFFECTS
substrate: M 230 GPa, 700000 nm thick
bending lowers stress by: 0.93 %
pressure slope of bulk modulus: 4.0
nonlinearity lowers stress by: 0.59 %
length-ratio strain is larger by: 0.56 %
heat capacity: 3.0e+06 J/(m^3 K)
adiabatic M excess, 300 K: 0.30 %
adiabatic M excess, 1300 K: 1.25 %
expansion-difference error of equal size: 5.0e-08 1/K
stress change for 10 % in that difference: 0.0960 GPa
```
